# Donor-acceptor pair lines and the non-exponential Thomas-Hopfield-Augustyniak decay

## What dimensions and charge fix

A neutral donor holds an electron and a neutral acceptor at distance \(R\) holds a hole. Their recombination, \(D^0A^0\to D^+A^-\), emits a photon. In SI units define

\[
k=\frac{e^2}{4\pi\epsilon_0\epsilon},
\]

which is \(e^2/\epsilon\) in Gaussian units. It has the dimension energy times length, so an electrostatic pair energy has the form \((k/R)f(a/R,b/R)\), where \(a\) and \(b\) are the electron and hole radii. The final centres carry charges \(\pm e\), giving \(-k/R\). The initial centres are neutral and have no such monopole term.

The decay is equally constrained. Let the acceptor density be \(N\) and the pair rate \(W_0e^{-2R/a}\). The only dimensionless groups are \(Na^3\) and \(W_0t\). If neighbours act independently, superposing two random sets of acceptors adds their densities and multiplies their mean survivals. Hence \(\ln P\) is linear in \(N\):

\[
P(t)=\exp[-Na^3F(W_0t)].
\]

The sizes of the corrections to the line energy and the function \(F\) remain to be found.

## The energy balance

Take separated ions \(D^+\) and \(A^-\), with no carriers, as energy zero. Bringing them to distance \(R\) gives

\[
E_{\rm fin}=-\frac{k}{R}.
\]

For the initial state, create an electron and a hole at the cost \(E_g\), then bind them, gaining \(E_D\) and \(E_A\). Bringing the neutral centres together adds a first-order interaction \(J\) and a second-order dispersion energy:

\[
E_{\rm ini}=E_g-E_D-E_A+J(R)-\frac{kC_6}{R^6}+\cdots .
\]

Subtraction gives

\[
h\nu(R)=E_g-E_D-E_A+\frac{k}{R}+J(R)-\frac{kC_6}{R^6}+\cdots .
\]

The Coulomb term is positive because attraction lowers the final state. This is the zero-phonon line. Lattice relaxation, central-cell effects and electron-hole exchange are omitted, and \(R\) must be large enough for a macroscopic \(\epsilon\).

## First-order interaction of the neutral centres

Use isotropic hydrogenic 1s envelopes with \(b<a\), and set \(p=2/a\), \(q=2/b\), \(D=q^2-p^2\). The electron and hole densities are \(\rho_p=p^3e^{-pr}/(8\pi)\) and \(\rho_q=q^3e^{-qr}/(8\pi)\).

In units of \(k/e\), the potential of the neutral donor is

\[
\phi_p(r)=\left(\frac1r+\frac p2\right)e^{-pr}.
\]

Indeed \((r\phi_p)''=\tfrac12p^3re^{-pr}\), so \(\nabla^2\phi_p=4\pi\rho_p\) away from the core. This is the negative cloud; the \(1/r\) singularity is the positive core. The acceptor has a core of charge \(-1\) and a cloud \(+\rho_q\), hence

\[
J=-k[\phi_p(R)-K(R)],\qquad K=\phi_p*\rho_q .
\]

To find the convolution \(K\), let \(y_p=e^{-pr}/(4\pi r)\), whose Fourier transform is \(1/(\kappa^2+p^2)\). Partial fractions give

\[
y_p*y_q=\frac{y_p-y_q}{D}.
\]

Since \(e^{-pr}=-4\pi\partial_py_p\), we have \(\phi_p=4\pi(1-\tfrac p2\partial_p)y_p\) and \(\rho_q=-\tfrac12q^3\partial_qy_q\). With \(G=(e^{-pR}-e^{-qR})/D\),

\[
K=-\frac{q^3}{2R}\left(1-\frac p2\partial_p\right)\partial_qG .
\]

The derivatives are

\[
\partial_qG=\frac{Re^{-qR}}D-\frac{2q(e^{-pR}-e^{-qR})}{D^2},
\]
\[
\partial_p\partial_qG=\frac{2R(pe^{-qR}+qe^{-pR})}{D^2}
-\frac{8pq(e^{-pR}-e^{-qR})}{D^3}.
\]

Collect exponentials, using \(D-2p^2=q^2-3p^2\) and \(q^2(D-p^2)=q^2(q^2-2p^2)=D^2-p^4\). With \(A=q^4(q^2-3p^2)/D^3\),

\[
K=e^{-pR}\left[\frac AR+\frac{pq^4}{2D^2}\right]
-e^{-qR}\left[\frac AR+\frac q2\left(1-\frac{p^4}{D^2}\right)\right].
\]

Therefore

\[
\begin{aligned}
J=-k\Big\{&e^{-pR}\left[\frac{1-A}{R}+\frac p2\left(1-\frac{q^4}{D^2}\right)\right]\\
&+e^{-qR}\left[\frac AR+\frac q2\left(1-\frac{p^4}{D^2}\right)\right]\Big\}.
\end{aligned}
\]

It decays exponentially. As \(b\to0\), \(A\to1\) and \(q^4/D^2\to1\), so \(J\to0\): a point hole cancels the acceptor core. For finite \(b<a\), \(q^4/D^2>1\), which makes \(J\) positive at large \(R\).

## Dispersion

For \(R\) well above \(a\), expand the interaction in the carrier displacements \(\mathbf r,\mathbf r'\) from their cores, with \(z\) along the pair axis:

\[
V=-\frac{k}{R^3}(xx'+yy'-2zz').
\]

Its first-order mean vanishes by parity. In second order the \(x\), \(y\) and \(z\) terms reach different states, so their weights add as \(1+1+4=6\). Let \(\Delta_i\) and \(z_i\) be hydrogen excitation energies and dipole elements in atomic units. The physical excitation energies are \(k\Delta_i/a\) and \(k\Delta_j/b\), and lengths scale with \(a\) and \(b\). Thus

\[
C_6=6a^2b^2\sum_{ij}\frac{z_i^2z_j^2}{\Delta_i/a+\Delta_j/b}
\le\frac{16a^3b^3}{a+b}.
\]

The sum includes the continuum. The bound follows from \(\Delta_i\ge3/8\) and closure, \(\sum_i z_i^2=\langle z^2\rangle=1\).

## Discrete lines

If both impurities occupy one fcc sublattice with cubic constant \(a_0\), their separation is \((a_0/2)(n_1,n_2,n_3)\) with \(n_1+n_2+n_3\) even. The sum of squares is then even; call it \(2m\):

\[
R_m=a_0\sqrt{m/2}.
\]

Some shells are absent. For \(m=14\) the squares would have to sum to 28. Squares leave remainder 0 or 1 on division by 4, so all three integers would be even, and halving them would require three squares summing to 7, which is impossible. Since \(R^2\) grows by \(a_0^2/2\) per shell, shells with consecutive \(m\) differ by \(\Delta R\simeq a_0^2/(4R)\) and their lines by about \(ka_0^2/(4R^3)\). Across an absent shell the gap is twice as large. Distant lines merge into a band once the spacing falls below their width.

## The rate and its exponential tail

Assume a direct gap with a dipole-allowed band-edge transition. If the two carriers keep their unperturbed envelopes, the dipole matrix element is a band-edge constant times the envelope overlap \(S\), and the rate is \(wS^2\). This leaves out the electron-hole attraction, which raises the amplitude for finding both carriers at one point. For the radii of the worked example it multiplies the rate by roughly 1.5, changing little between 4 and 8 nm, so it mainly rescales the prefactor \(W_0\) defined below. The weak dependence of \(w\) on photon energy is neglected.

Set \(\alpha=1/a\), \(\beta=1/b\), \(d=\beta^2-\alpha^2\). The orbitals are \(\sqrt{\alpha^3/\pi}\,e^{-\alpha r}\) and \(\sqrt{\beta^3/\pi}\,e^{-\beta r}\). The Yukawa convolution gives

\[
S=\frac{4(\alpha\beta)^{3/2}}{R}\,
\partial_\alpha\partial_\beta\frac{e^{-\alpha R}-e^{-\beta R}}d .
\]

The mixed derivative is the one found above, with \(p,q,D\) replaced by \(\alpha,\beta,d\):

\[
S=\frac{8(\alpha\beta)^{3/2}}{d^2}\left[\beta e^{-\alpha R}+\alpha e^{-\beta R}
-\frac{4\alpha\beta(e^{-\alpha R}-e^{-\beta R})}{dR}\right].
\]

Dropping \(e^{-\beta R}\) at large \(R\),

\[
S^2\simeq B e^{-2R/a}\left(1-\frac{4\alpha}{dR}\right)^2,
\qquad B=\frac{64\alpha^3\beta^5}{d^4}.
\]

The larger orbital sets the range. The model rate is the tail, \(W(R)=W_0e^{-2R/a}\) with \(W_0=wB\). The slowly varying bracket is set to one; its effect is evaluated below.

## Average over random neighbours

At \(t=0\) donors are filled irrespective of their surroundings. Acceptors are uncorrelated in position and keep their holes, which requires few excited donors. Donors are not refilled, and carriers neither hop nor escape thermally, which requires a low temperature.

For fixed acceptors, the survival \(s\) of one donor electron obeys \(\dot s=-s\sum_iW(R_i)\), so \(s=\prod_ie^{-W(R_i)t}\). Average over \(n\) independent positions in volume \(V=n/N\):

\[
P=\left[1-\frac Nn\int_V(1-e^{-Wt})\,d^3R\right]^n .
\]

As \(n\to\infty\) at fixed \(N\),

\[
P(t)=\exp\left\{-4\pi N\int_0^\infty[1-e^{-W(R)t}]R^2dR\right\}.
\]

The emission per initially excited donor is \(I=-dP/dt\).

With \(x=2R/a\), \(\tau=W_0t\) and \(C=\pi Na^3/2\), this reads \(P=e^{-Cg(\tau)}\), where

\[
g=\int_0^\infty x^2[1-\exp(-\tau e^{-x})]dx .
\]

The instantaneous rate is

\[
\frac IP=CW_0\int_0^\infty x^2e^{-x}\exp(-\tau e^{-x})dx .
\]

It falls strictly with time, whereas a single exponential has a constant \(I/P\). Its initial value is \(2CW_0=\pi Na^3W_0\), so \(P\simeq1-\pi Na^3W_0t\) for \(W_0t\ll1\) and \(\pi Na^3W_0t\ll1\).

## Closed form after the first fast decays

Integrate \(g\) by parts; the boundary terms vanish. Then put \(u=\tau e^{-x}\), so that \(x=L-\ln u\) with \(L=\ln\tau\):

\[
g=\frac13\int_0^\tau(L-\ln u)^3e^{-u}du .
\]

Extend the upper limit to infinity. Under the weight \(e^{-u}\), the generating function of \(\ln u\) is \(\Gamma(1+s)\), with

\[
\ln\Gamma(1+s)=-\gamma s+\frac{\pi^2}{12}s^2-\frac{\zeta(3)}3s^3+\cdots .
\]

So \(-\ln u\) has mean \(\gamma\), variance \(\pi^2/6\) and third central moment \(2\zeta(3)\). With \(\Lambda=L+\gamma\),

\[
g=\frac13\left[\Lambda^3+\frac{\pi^2}2\Lambda+2\zeta(3)\right]+\delta,
\quad
\delta=\frac13\int_\tau^\infty\ln^3\frac u\tau\,e^{-u}du .
\]

Writing \(u=\tau+v\) and using \(\ln(1+v/\tau)\le v/\tau\) gives \(0<\delta\le2e^{-\tau}/\tau^3\). Apart from exponentially small terms, \(dg/dL=Q=\Lambda^2+\pi^2/6\), hence

\[
I\simeq\frac{CQP}{t},\qquad
-\frac{d\ln I}{d\ln t}\simeq1-\frac{2\Lambda}{Q}+CQ .
\]

For \(C\to0\) at fixed large \(L\), the slope is close to \(1-2/\Lambda\), which approaches one from below only slowly. At finite density the term \(CQ\) eventually wins and the decay becomes faster than any fixed power. At leading order \(Cg\simeq(4\pi/3)N[(a/2)\ln W_0t]^3\), the mean number of acceptors inside a sphere whose radius grows logarithmically.

## The band moves to lower energy

A shell at \(R\) contains \(4\pi NR^2dR\) acceptors on average. Each emits at rate \(W\) if the electron has survived both that acceptor, with factor \(e^{-Wt}\), and all the others, with factor \(P\). The emission per unit distance is therefore \(4\pi NR^2We^{-Wt}P\).

For the continuous band use \(E=E_g-E_D-E_A+k/R\). Since \(|dR/dE|=R^2/k\), the emission per unit energy is proportional to \(R^4We^{-Wt}\). Setting its logarithmic derivative to zero,

\[
\frac4R-\frac2a+\frac2aWt=0
\quad\Longrightarrow\quad W(R)t=1-\frac{2a}R .
\]

The function \(1-2a/R-Wt\) increases with \(R\), is negative at \(2a\) and tends to one. There is thus one root, above \(2a\), and it is the maximum. Increasing \(t\) lowers the function at fixed \(R\), so the root moves outwards. Close pairs decay first, and the remaining distant pairs have less Coulomb energy.

## Worked example

Take model parameters \(E_g=2.4\) eV, \(\epsilon=10\), \(a=2\) nm, \(b=0.5\) nm and \(a_0=0.55\) nm. Then \(k=0.144\) eV nm, and the hydrogenic bindings are

\[
E_D=\frac{k}{2a}=36\ {\rm meV},\qquad E_A=\frac{k}{2b}=144\ {\rm meV}.
\]

Because \(b\) is smaller than \(a_0\), the hydrogenic acceptor with a macroscopic \(\epsilon\) is only a model here; for a real acceptor this compact, \(E_A\) should be taken from measurement.

The distant-pair limit is \(2.4-0.036-0.144=2.220\) eV. Diagonalizing the hydrogen p states in seven radial functions gives \(C_6\simeq5.26\) nm\(^5\); the bound is 6.40 nm\(^5\).

For \(m=100\), \(R=0.55\sqrt{50}=3.889\) nm and \(k/R=37.03\) meV, so the line lies at 2.2570 eV before corrections.

| \(m\) | \(R\) (nm) | \(k/R\) (meV) | \(J\) (meV) | \(-kC_6/R^6\) (meV) |
|---:|---:|---:|---:|---:|
| 100 | 3.889 | 37.03 | 0.19 | −0.22 |
| 166 | 5.011 | 28.74 | 0.063 | −0.048 |
| 400 | 7.778 | 18.51 | 0.004 | −0.003 |

The Coulomb gap between \(m=100\) and 101 is 0.184 meV, comparable with the listed corrections. The last column is only the leading dispersion term. The next one, \(-kC_8/R^8\), comes from the same kind of sum with a d state on one centre. Here \(C_8\simeq232\) nm\(^7\), so it is 2.9, 1.8 and 0.73 times the leading term in the three rows. The expansion is therefore not controlled at these distances, and the near cancellation with \(J\) should not be trusted.

For the decay take \(N=10^{17}\) cm\(^{-3}=10^{-4}\) nm\(^{-3}\) and \(W_0=10^8\) s\(^{-1}\), so \(C=1.257\times10^{-3}\). This \(W_0\) is a chosen value, not one derived from a band-edge matrix element, and a strongly allowed direct gap can have a larger one. Since \(P\) depends on time only through \(W_0t\), a larger \(W_0\) shortens all times in the same proportion. At 1 ms, \(\tau=10^5\), \(\Lambda=11.513+0.577=12.090\), \(Q=147.8\) and \(g=609.8\). Then \(Cg=0.766\), \(P=0.465\), and

\[
I=\frac{(1.257\times10^{-3})(147.8)(0.465)}{10^{-3}\ {\rm s}}
\simeq86\ {\rm s}^{-1}.
\]

The band maxima below come from solving the peak condition numerically.

| \(t\) (s) | \(P\) | \(I\) (s\(^{-1}\)) | slope | peak \(R\) (nm) | peak \(h\nu\) (eV) |
|---:|---:|---:|---:|---:|---:|
| \(10^{-7}\) | 0.983 | \(1.23\times10^5\) | 0.43 | 4.50 | 2.2520 |
| \(10^{-5}\) | 0.825 | \(5.98\times10^3\) | 0.81 | 7.65 | 2.2388 |
| \(10^{-3}\) | 0.465 | 86.3 | 1.02 | 11.92 | 2.2321 |
| \(10^{-2}\) | 0.278 | 7.30 | 1.12 | 14.15 | 2.2302 |

The slope passes one as \(CQ\) overtakes \(2\Lambda/Q\). The initial rate is \(2CW_0=2.51\times10^5\) s\(^{-1}\); if it persisted, the exponent at 1 ms would be 251 instead of 0.766. Between \(10^{-7}\) and \(10^{-2}\) s the peak of the tail model falls by 21.8 meV. With the full overlap in place of its tail, the peak at \(10^{-7}\) s lies at 4.60 nm and 2.2513 eV, and the fall is 21.1 meV.

The tail approximation can now be judged. Here \(4\alpha/d=0.533\) nm, so at 10 nm the true \(S^2\) is \((1-0.0533)^2=0.896\) of its tail. Numerical integration with the full overlap, at the same \(W_0\), gives an exponent of 0.750 at 1 ms, about 2% below the tail result. The change is small because the exponent depends on the rate only through \(\ln\tau\): the relevant rates fall by about a tenth, but \(d\ln g/d\ln\tau=Q/g=0.24\) at this time. At 5 nm the ratio is only \((1-0.533/5)^2=0.798\), so early results, which come from close pairs, describe the tail model rather than the full overlap. With the full overlap the initial rate is \(1.60\times10^5\) s\(^{-1}\) instead of \(2.51\times10^5\) s\(^{-1}\), and at \(10^{-7}\) s the intensity is \(1.07\times10^5\) s\(^{-1}\) and the slope 0.33, instead of \(1.23\times10^5\) s\(^{-1}\) and 0.43.

## Where the decay law fails

If excited donors and neutral acceptors are comparable in number, holes are used up and the survival factors are no longer independent. Correlated impurity positions change the spatial average. Long illumination before \(t=0\) can leave isolated donors preferentially filled, which violates the assumed initial condition. An additional constant loss rate \(\lambda\), the same for all donors, multiplies each conditional survival by \(e^{-\lambda t}\); the pair emission becomes \(e^{-\lambda t}I(t)\) and is cut off at late times.

Numerical values quoted here were computed with a short program.
